# Why moving one impurity changes a film's conductance independently of its size: a numerical check

```python
"""
Result under test: moving ONE s-wave impurity in a square, coherent, diffusive
film changes its conductance per spin (in e^2/h) by a size-independent amount,
    <dg^2> = 2 C * 4 sin^2(delta) * alpha / g,
    C = (24/pi^6) * sum_{n>=1, m>=0} (n^2+m^2)^-3,
g     : sheet conductance per spin in e^2/h (large),
delta : s-wave phase shift of the impurity,
alpha : 1 - |<exp(i k.d)>|^2 over the Fermi surface, d = displacement.
Zero magnetic field, leading order in 1/g and in (mean free path)/(length).
Repeated visits to the impurity give one correction of the next order in 1/g,
estimated and compared as well. Weak localization also changes the result by a
logarithm at that order and is left out of the estimate.
Lattice calculations use hopping = 1, lattice constant = 1, hbar = 1.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.special import ellipk
from scipy import constants as const

pi = np.pi


def mode_sum(power, ratio=1.0):
    """Sum of (n^2 + ratio^2 m^2)^-power, ratio = length/width."""
    n = np.arange(1, 301)[:, None]
    m = np.arange(0, 301)[None, :]
    return np.sum((n**2 + (ratio * m)**2) ** (-float(power)))


C_loop = 24 / pi**6 * mode_sum(3)
print(f"C (loop constant) = {C_loop:.5f}")
print(f"variance of g per spin, square film = {12/pi**4*mode_sum(2):.4f}")


# ---------- 1. visits to a central site by a walk that crosses the sample
def laplacian(n, dim):
    """Absorbing ends along the first axis, reflecting walls on the others."""
    def chain(size):
        return sp.diags([-np.ones(size-1), 2*np.ones(size),
                         -np.ones(size-1)], [-1, 0, 1]).tolil()
    total = chain(n - 1).tocsc()
    for _ in range(dim - 1):
        wall = chain(n)
        wall[0, 0] = wall[n-1, n-1] = 1
        total = (sp.kron(total, sp.identity(n))
                 + sp.kron(sp.identity(total.shape[0]), wall)).tocsc()
    return total


def crossing_visits(n, dim):
    solver = splu((laplacian(n, dim) / (2 * dim)).tocsc())
    layer = n ** (dim - 1)
    size = (n - 1) * layer
    step_out = np.zeros(size)
    step_out[-layer:] = 1 / (2 * dim)
    exit_right = solver.solve(step_out)
    start = np.zeros(size)
    start[:layer] = 1 / layer
    visits = solver.solve(start) * exit_right / (start @ exit_right)
    return visits[(n // 2 - 1) * layer + layer // 2]


for dim in (1, 2, 3):
    v8, v16 = crossing_visits(8, dim), crossing_visits(16, dim)
    for n, v in ((8, v8), (16, v16)):
        # time density L/(4 W^(dim-1) D) with D = 1/(2 dim) per step
        assert abs(v - 2 * dim * n / 4 / n**(dim - 1)) < 1e-8
    print(f"visits to central site, dim {dim}: size 8: {v8:.4f}, "
          f"size 16: {v16:.4f}")

# ---------- 2. diffusion loops with one lossy site, explicit operator
loss_strong = 0.8
suppression = {}
for n in (16, 32):
    P = np.linalg.inv(laplacian(n, 2).toarray())
    P2 = P @ P
    p1, p2 = np.diag(P), np.diag(P2)
    p3 = np.sum(P2 * P, axis=1)

    def trace_drop(loss):
        """Tr P^2 lost when site a is lossy, for every a."""
        den = 1 + loss * p1
        return 2 * loss * p3 / den - (loss * p2 / den) ** 2

    a = (n // 2) * n + n // 2
    if n == 16:
        M = laplacian(n, 2).toarray()
        M[a, a] += loss_strong
        direct = np.sum(P**2) - np.sum(np.linalg.inv(M)**2)
        assert abs(direct / trace_drop(loss_strong)[a] - 1) < 1e-7
    small = 1e-4
    per_loss = 2 * 12 / n**4 * np.mean(trace_drop(small)) / small
    if n == 32:
        # finite lattice: about one part in n
        assert abs(per_loss / (2 * C_loop) - 1) < 0.08
        print(f"<dg^2> per unit loss: lattice {per_loss:.5f}, "
              f"formula {2*C_loop:.5f}")
    suppression[n] = (np.mean(trace_drop(loss_strong))
                      / (loss_strong * np.mean(trace_drop(small)) / small))
log_step = 1 / suppression[32] - 1 / suppression[16]
log_rule = loss_strong * np.log(2) / (2 * pi)
assert 0.5 < log_step / log_rule < 1.7
print(f"repeated visits, loss {loss_strong}: kept fraction "
      f"{suppression[16]:.3f} (size 16), {suppression[32]:.3f} (size 32)")
print(f"growth of 1/kept per doubling: {log_step:.4f}, "
      f"log rule {log_rule:.4f}")

# ---------- 3. quantum films: Landauer conductance, impurity on every site
energy = -2.0
theta = (np.arange(400) + 0.5) * 2 * pi / 400
k = np.full(400, 1.5)
for _ in range(30):
    kx, ky = k * np.cos(theta), k * np.sin(theta)
    slope = 2 * (np.sin(kx) * np.cos(theta) + np.sin(ky) * np.sin(theta))
    k = k - (-2 * np.cos(kx) - 2 * np.cos(ky) - energy) / slope
kx, ky = k * np.cos(theta), k * np.sin(theta)
slope = 2 * (np.sin(kx) * np.cos(theta) + np.sin(ky) * np.sin(theta))
weight = k / slope
dos = np.mean(weight) / (2 * pi)


def fermi_average(values):
    return np.sum(weight * values) / np.sum(weight)


assert abs(dos - ellipk(1 - energy**2 / 16) / (2 * pi**2)) < 1e-8
k_mean = fermi_average(k)
speed = fermi_average(2 * np.sqrt(np.sin(kx)**2 + np.sin(ky)**2))
real_green = -ellipk(energy**2 / 16) / (2 * pi)
# resonant, half-resonant (sin^2 = 1/2) and weak impurity
potentials = [1 / real_green, 1 / (real_green + pi * dos), 2.0]
cot = [(1 / V - real_green) / (pi * dos) for V in potentials]
sin2 = [1 / (1 + c**2) for c in cot]
names = ["resonant", "half", "weak"]


def revisit_factor(i, g, length):
    """Estimated effect of returns to the site, without weak localization.
    Each end of a long move has a complex loss; time-reversed returns are
    taken to double the return probability. The shortest return is set to
    about a wavelength, a rough choice: only the growth with ln(length)
    follows from diffusion."""
    loss = 2 * sin2[i] / g * (1 + 1j * cot[i])
    returns = 2 * np.log(k_mean * length) / (2 * pi)
    return (loss / (1 + returns * loss)).real / loss.real


def film(eps, strengths):
    """g without impurity, and g with an impurity on each site in turn."""
    length, width = eps.shape
    hop = np.eye(width, k=1) + np.eye(width, k=-1)
    e_t, U = np.linalg.eigh(-hop)
    e_x = energy - e_t
    root = np.sqrt((e_x**2 - 4).astype(complex))
    s = (e_x - np.where(e_x < -2, -1, 1) * root) / 2
    lead = (U * s) @ U.T
    gamma = (U * (-2 * s.imag)) @ U.T
    right, to_end = [None] * length, [None] * length
    for j in range(length - 1, -1, -1):
        A = energy * np.eye(width) + hop - np.diag(eps[j]) + 0j
        A -= lead if j == length - 1 else right[j + 1]
        if j == 0:
            A -= lead
        right[j] = np.linalg.inv(A)
        to_end[j] = (right[j] if j == length - 1
                     else -to_end[j + 1] @ right[j])
    B = to_end[0]
    X = gamma @ B.conj().T @ gamma
    g0 = np.sum(X * B.T).real
    out = np.empty((len(strengths), length, width))
    for j in range(length):
        if j == 0:
            G = Q = right[0]
        else:
            G = right[j] + right[j] @ G @ right[j]
            Q = -right[j] @ Q
        Pj = G if j == length - 1 else -to_end[j + 1] @ G
        cross = np.sum((Q @ X) * Pj.T, axis=1)
        pp = np.sum(Pj.conj() * (gamma @ Pj), axis=0).real
        qq = np.sum((Q @ gamma) * Q.conj(), axis=1).real
        for i, V in enumerate(strengths):
            T = V / (1 - V * np.diag(G))
            out[i, j] = g0 + 2 * (T * cross).real + abs(T)**2 * pp * qq
    return g0, out


rng = np.random.default_rng(5)
clean, _ = film(np.zeros((7, 9)), [1.0])
modes = -2 * np.cos(pi * np.arange(1, 10) / 10)
assert abs(clean - np.sum(abs(energy - modes) < 2)) < 1e-8
trial = 2.4 * (rng.random((7, 9)) - 0.5)
_, placed = film(trial, potentials)
trial[3, 4] += potentials[0]
assert abs(film(trial, [1.0])[0] - placed[0, 3, 4]) < 1e-8

print("sin^2(delta): " + ", ".join(
    f"{name} {s:.3f}" for name, s in zip(names, sin2)))
results = {}
# the third film has twice the g of the first at the same length/path ratio
for label, size, box, samples in (("A", 36, 2.4, 110), ("B", 72, 2.4, 16),
                                  ("C", 72, 2.4 / np.sqrt(2), 16)):
    tau = 1 / (2 * pi * dos * box**2 / 12)
    g_sheet = 2 * pi * dos * fermi_average(4 * np.sin(kx)**2) * tau
    path = speed * tau
    ratio = (size + pi / 2 * path) / size   # diffusion reaches into contacts
    g_list, far, occupied = [], [], []
    near = {1: [], 2: []}
    for _ in range(samples):
        # a quarter of the sites is free of background energy; only these
        # can take the impurity, so its phase shift is the stated one
        free = rng.random((size, size)) < 0.25
        eps = box * np.sqrt(4 / 3) * (rng.random((size, size)) - 0.5)
        eps[free] = 0
        g0, ga = film(eps, potentials)
        g_list.append(g0)
        # mean square difference of two random positions = 2 * variance
        far.append([2 * np.var(x[free], ddof=1) for x in ga])
        occupied.append([2 * np.var(x[~free], ddof=1) for x in ga])
        for shift in near:
            both = free[:, shift:] & free[:, :-shift]
            change = ga[0][:, shift:] - ga[0][:, :-shift]
            near[shift].append(np.mean(change[both]**2))
    mean_sq = np.mean(far, axis=0)
    error = np.std(far, axis=0, ddof=1) / np.sqrt(samples)
    print(f"film {label}: size {size}, path {path:.2f}, g {g_sheet:.2f}, "
          f"mean g {np.mean(g_list):.3f}, Drude {g_sheet/ratio:.3f}")
    assert abs(np.mean(g_list) / (g_sheet / ratio) - 1) < 0.25
    leading = np.array([48 / pi**6 * mode_sum(3, ratio) * ratio**2
                        * 4 * s / g_sheet for s in sin2])
    revisits = np.array([leading[i] * revisit_factor(i, g_sheet, size)
                         for i in range(3)])
    for i, name in enumerate(names):
        print(f"{label} {name}: <dg^2> {mean_sq[i]:.4f} +- {error[i]:.4f}, "
              f"leading {leading[i]:.4f}, with revisits {revisits[i]:.4f}")
    # rough revisit estimate and short films: tens of percent remain
    assert np.all(mean_sq / revisits > 0.7)
    assert np.all(mean_sq / revisits < 1.4)
    # first revisit correction vanishes for sin^2 = 1/2
    assert 0.7 < mean_sq[1] / leading[1] < 1.4
    alphas = []
    for shift in near:
        alpha_fs = 1 - fermi_average(np.cos(shift * ky))**2
        alpha_sim = np.mean(near[shift]) / mean_sq[0]
        alphas.append(alpha_sim)
        print(f"{label} alpha for move of {shift}: {alpha_sim:.3f}, "
              f"Fermi-surface formula {alpha_fs:.3f}")
        # tolerance for sampling scatter and finite g
        assert abs(alpha_sim - alpha_fs) < 0.1 + 0.7 / g_sheet
    assert alphas[0] < alphas[1]
    if label == "A":
        var_g = np.var(g_list, ddof=1)
        var_rule = 12 / pi**4 * mode_sum(2, ratio)
        print(f"A variance of g = {var_g:.3f}, formula {var_rule:.3f}")
        assert 0.55 < var_g / var_rule < 1.6
        occ = np.mean(occupied, axis=0)
        print(f"A weak/resonant ratio: free sites "
              f"{mean_sq[2]/mean_sq[0]:.3f}, sites with background "
              f"energy {occ[2]/occ[0]:.3f}")
    results[label] = (mean_sq, mean_sq / leading)

size_ratio = results["A"][0] / results["B"][0]
print(f"<dg^2> ratio, size 36 over 72: resonant {size_ratio[0]:.3f}, "
      f"half {size_ratio[1]:.3f}")
# an inverse-area law would give 4
assert np.all(size_ratio[:2] > 0.6) and np.all(size_ratio[:2] < 1.9)
low, high = results["A"][1], results["C"][1]
resonant_limit = 2 * high[0] - low[0]
weak_limit = 2 * high[2] / high[0] - low[2] / low[0]
print(f"resonant, measured/leading: A {low[0]:.3f}, C {high[0]:.3f}, "
      f"extrapolated in 1/g {resonant_limit:.3f}")
print(f"(weak/resonant)/(sin^2 ratio): A {low[2]/low[0]:.3f}, "
      f"C {high[2]/high[0]:.3f}, extrapolated {weak_limit:.3f}")
assert 0.7 < resonant_limit < 1.3
assert 0.7 < weak_limit < 1.4

# ---------- 4. silver film, rough typical values, free-electron sphere
hbar, mass, kB = const.hbar, const.m_e, const.k
density, thick, mfp, side = 5.9e28, 10e-9, 10e-9, 500e-9
hop_length, temperature = 0.29e-9, 0.1
L_phase, L_spin = 2e-6, 0.5e-6
kF = (3 * pi**2 * density) ** (1 / 3)
vF = hbar * kF / mass
D = vF * mfp / 3
dos3 = mass * kF / (2 * pi**2 * hbar**2)
g_film = const.h * dos3 * D * thick
cross_section = 4 * pi / kF**2
loss = vF * cross_section / (thick * D)
assert abs(loss / (4 / g_film) - 1) < 1e-9
nodes, w = np.polynomial.legendre.leggauss(40)
overlap = np.sum(w * np.cos(kF * hop_length * nodes)) / 2
alpha = 1 - overlap**2
dg = np.sqrt(2 * C_loop * loss * alpha)
quantum = const.e**2 / const.h
G_total = 2 * g_film * quantum
dG = 2 * dg * quantum
print(f"silver film: side {side*1e9:.0f} nm, thickness {thick*1e9:.0f} nm, "
      f"mean free path {mfp*1e9:.0f} nm")
print(f"density {density*1e-6:.2e} cm^-3, hop {hop_length*1e9:.2f} nm, "
      f"T = {temperature} K")
print(f"kF = {kF*1e-9:.2f} nm^-1, D = {D*1e4:.1f} cm^2/s")
print(f"g per spin = {g_film:.0f}, sheet resistance = {1/G_total:.2f} ohm")
print(f"hits per crossing path, central impurity = {loss/4:.2e}")
print(f"alpha for one hop = {alpha:.4f}")
print(f"rms change of G = {2*dg:.4f} e^2/h = {dG*1e6:.3f} uS")
print(f"relative change of G = {dG/G_total:.2e}")
full = 2 * np.sqrt(12 / pi**4 * mode_sum(2))
print(f"full rms fluctuation of G = {full:.3f} e^2/h, "
      f"one-impurity share {2*dg/full:.4f}")

# sizes of neglected effects, as factors on the rms change
x = np.linspace(-25, 25, 501)
dx = x[1] - x[0]
window = 1 / (4 * np.cosh(x / 2)**2)
pair_window = np.convolve(window, window) * dx
y = np.linspace(-50, 50, 1001)
assert abs(np.sum(pair_window) * dx - 1) < 1e-6
n, m = np.meshgrid(np.arange(1, 31), np.arange(0, 31))
lam = pi**2 * (n**2 + m**2).ravel()[None, :]


def response(kT, decay):
    e = (y * kT)[:, None]
    q = lam + decay
    f = np.sum(8*q/(q**2 + e**2)**2 + 4*((q + 1j*e)**-3).real, axis=1)
    return np.sum(pair_window * f) * dx


reference = response(0.0, 0.0)
kT_scaled = kB * temperature * side**2 / (hbar * D)
phase = (side / L_phase)**2
spin = 4 / 3 * (side / L_spin)**2
f_heat = np.sqrt(response(kT_scaled, 0) / reference)
f_phase = np.sqrt(response(0, phase) / reference)
f_spin = np.sqrt((1 + 3 * response(0, spin) / reference) / 4)
f_all = np.sqrt((response(kT_scaled, phase)
                 + 3 * response(kT_scaled, phase + spin)) / (4 * reference))
reach = 1 + 4 / 3 * mfp / side
f_contact = reach * np.sqrt(mode_sum(3, reach) / mode_sum(3))
print(f"rough phase length {L_phase*1e6:.1f} um, "
      f"rough spin-orbit length {L_spin*1e6:.1f} um")
print(f"rms factors: heat {f_heat:.3f}, phase breaking {f_phase:.3f}, "
      f"spin-orbit {f_spin:.3f}")
print(f"rms factor, these three together = {f_all:.3f}")
print(f"rms factor from contact depth = {f_contact:.3f}")
print(f"repeated visits, relative size of order: long returns "
      f"{loss*np.log(side/mfp)/(2*pi):.1e}, short returns {1/(kF*mfp):.1e}")
print(f"rms change of G with all factors = {2*dg*f_all*f_contact:.4f} e^2/h")
print("all good")
```

It prints:

```
C (loop constant) = 0.02908
variance of g per spin, square film = 0.1856
visits to central site, dim 1: size 8: 4.0000, size 16: 8.0000
visits to central site, dim 2: size 8: 1.0000, size 16: 1.0000
visits to central site, dim 3: size 8: 0.1875, size 16: 0.0937
<dg^2> per unit loss: lattice 0.06019, formula 0.05815
repeated visits, loss 0.8: kept fraction 0.597 (size 16), 0.567 (size 32)
growth of 1/kept per doubling: 0.0883, log rule 0.0883
sin^2(delta): resonant 1.000, half 0.500, weak 0.166
film A: size 36, path 6.76, g 5.19, mean g 3.616, Drude 4.010
A resonant: <dg^2> 0.0494 +- 0.0007, leading 0.0697, with revisits 0.0467
A half: <dg^2> 0.0294 +- 0.0005, leading 0.0348, with revisits 0.0322
A weak: <dg^2> 0.0125 +- 0.0003, leading 0.0116, with revisits 0.0144
A alpha for move of 1: 0.743, Fermi-surface formula 0.750
A alpha for move of 2: 0.919, Fermi-surface formula 0.939
A variance of g = 0.187, formula 0.163
A weak/resonant ratio: free sites 0.253, sites with background energy 0.305
film B: size 72, path 6.76, g 5.19, mean g 3.768, Drude 4.526
B resonant: <dg^2> 0.0421 +- 0.0012, leading 0.0563, with revisits 0.0357
B half: <dg^2> 0.0253 +- 0.0010, leading 0.0282, with revisits 0.0255
B weak: <dg^2> 0.0112 +- 0.0007, leading 0.0094, with revisits 0.0118
B alpha for move of 1: 0.754, Fermi-surface formula 0.750
B alpha for move of 2: 0.849, Fermi-surface formula 0.939
film C: size 72, path 13.52, g 10.39, mean g 7.653, Drude 8.021
C resonant: <dg^2> 0.0293 +- 0.0007, leading 0.0348, with revisits 0.0270
C half: <dg^2> 0.0169 +- 0.0004, leading 0.0174, with revisits 0.0169
C weak: <dg^2> 0.0066 +- 0.0002, leading 0.0058, with revisits 0.0067
C alpha for move of 1: 0.752, Fermi-surface formula 0.750
C alpha for move of 2: 0.896, Fermi-surface formula 0.939
<dg^2> ratio, size 36 over 72: resonant 1.174, half 1.163
resonant, measured/leading: A 0.709, C 0.840, extrapolated in 1/g 0.971
(weak/resonant)/(sin^2 ratio): A 1.518, C 1.359, extrapolated 1.199
silver film: side 500 nm, thickness 10 nm, mean free path 10 nm
density 5.90e+22 cm^-3, hop 0.29 nm, T = 0.1 K
kF = 12.04 nm^-1, D = 46.5 cm^2/s
g per spin = 1539, sheet resistance = 8.39 ohm
hits per crossing path, central impurity = 6.50e-04
alpha for one hop = 0.9903
rms change of G = 0.0245 e^2/h = 0.948 uS
relative change of G = 7.95e-06
full rms fluctuation of G = 0.862 e^2/h, one-impurity share 0.0284
rough phase length 2.0 um, rough spin-orbit length 0.5 um
rms factors: heat 0.959, phase breaking 0.991, spin-orbit 0.883
rms factor, these three together = 0.846
rms factor from contact depth = 1.022
repeated visits, relative size of order: long returns 1.6e-03, short returns 8.3e-03
rms change of G with all factors = 0.0211 e^2/h
all good
```
